# Dipolar decay and line width of static spins on a plane: verification in Python

```python
"""
Result under test: a spin 1/2 coupled to static, unpolarised spins 1/2 placed
at random on a plane (areal density sigma) by A*Sz*Iz, with
    A = D*(1 - 3 cos^2 theta)/r^3,
has the mean signal F(t) = exp(-(rate*t)^(2/3)), where
    rate = (D/2) * (pi/2 * gamma(1/3) * G * sigma)^(3/2),
and a full width at half maximum proportional to sigma^(3/2).
D     : dipolar constant, rad/s nm^3
G     : in-plane angular mean of |1 - 3 sin^2(tilt) cos^2(phi)|^(2/3)
tilt  : angle between the magnetic field and the normal of the plane
Angular frequencies are in rad/s, lengths in nm, times in s unless printed
otherwise. Tests on pure numbers use D = 1 and sigma = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gamma

rng = np.random.default_rng(7)
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2


def spin_operator(single, site, count):
    """Operator of one spin in the product space of count spins."""
    result = np.eye(1)
    for k in range(count):
        result = np.kron(result, single if k == site else np.eye(2))
    return result


def angular_mean(tilt):
    phi = (np.arange(200000) + 0.5) * 2 * np.pi / 200000
    return np.mean(np.abs(1 - 3 * np.sin(tilt)**2 * np.cos(phi)**2)**(2 / 3))


def decay_rate(sigma, dip, tilt=0.0):
    return dip / 2 * (np.pi / 2 * gamma(1 / 3) * angular_mean(tilt) * sigma)**1.5


# --- Secular coupling from the full dipole tensor in a strong field ---
theta = 0.5
S = [spin_operator(m, 0, 2) for m in (sx, sy, sz)]
I = [spin_operator(m, 1, 2) for m in (sx, sy, sz)]
n = [np.sin(theta), 0.0, np.cos(theta)]
Sn = sum(c * m for c, m in zip(n, S))
In = sum(c * m for c, m in zip(n, I))
full = sum(a @ b for a, b in zip(S, I)) - 3 * Sn @ In
levels = np.linalg.eigvalsh(3000 * S[2] + 2000 * I[2] + full)
splitting = levels[0] + levels[3] - levels[1] - levels[2]
secular = 1 - 3 * np.cos(theta)**2
assert abs(splitting - secular) < 5e-3   # remainder is of order 1/field

# --- Four spins: detuning freezes flip-flops, leaving a product of cosines ---
couplings = {(0, 1): 1.0, (0, 2): -0.7, (0, 3): 0.4,
             (1, 2): 0.8, (1, 3): -0.5, (2, 3): 0.9}


def four_spin_signal(detunings, t):
    ops = [[spin_operator(m, k, 4) for m in (sx, sy, sz)] for k in range(4)]
    ham = sum(d * ops[k][2] for k, d in enumerate(detunings))
    for (j, k), a in couplings.items():
        ham = ham + a * (ops[j][2] @ ops[k][2]
                         - 0.5 * (ops[j][0] @ ops[k][0] + ops[j][1] @ ops[k][1]))
    u = expm(-1j * ham * t)
    m = ops[0][0]
    return np.trace(m @ u @ m @ u.conj().T).real / np.trace(m @ m).real


product_cos = np.prod([np.cos(couplings[(0, k)] / 2) for k in (1, 2, 3)])
signal_detuned = four_spin_signal([0, 400, -700, 1100], 1.0)
signal_resonant = four_spin_signal([0, 0, 0, 0], 1.0)
assert abs(signal_detuned - product_cos) < 2e-3
assert abs(signal_resonant - product_cos) > 0.01

# --- Radial integrals by direct quadrature ---
cos_integral = (quad(lambda u: 2 * np.sin(u / 2)**2 * u**(-5 / 3), 0, 1)[0] + 1.5
                - quad(lambda u: u**(-5 / 3), 1, np.inf, weight='cos', wvar=1)[0])
sin_integral = (quad(lambda u: np.sin(u) * u**(-5 / 3), 0, 1)[0]
                + quad(lambda u: u**(-5 / 3), 1, np.inf, weight='sin', wvar=1)[0])
assert abs(cos_integral - 0.75 * gamma(1 / 3)) < 1e-5
assert abs(sin_integral / cos_integral - np.sqrt(3)) < 1e-4

# --- Random placement: signal at two field directions ---
samples, partners = 20000, 200
radius = np.sqrt(partners / np.pi * rng.random((samples, partners)))
azimuth = 2 * np.pi * rng.random((samples, partners))
times = np.geomspace(0.03, 0.9, 5)
mc_exponents, mc_worst = [], 0.0
for tilt in (0.0, np.pi / 2):
    half_a = 0.5 * (1 - 3 * np.sin(tilt)**2 * np.cos(azimuth)**2) / radius**3
    sampled = np.array([np.mean(np.prod(np.cos(half_a * t), axis=1)) for t in times])
    predicted = np.exp(-(decay_rate(1.0, 1.0, tilt) * times)**(2 / 3))
    mc_worst = max(mc_worst, np.max(np.abs(sampled - predicted)))
    mc_exponents.append(np.polyfit(np.log(times), np.log(-np.log(sampled)), 1)[0])
assert mc_worst < 0.02                   # about four standard errors
assert all(abs(e - 2 / 3) < 0.04 for e in mc_exponents)


# --- Line shape in units of the decay rate, by a rotated contour ---
def line_shape(x):
    top = 12.0 if x < 0.03 else min(12.0, (40 / x)**(1 / 3))
    f = lambda v: (3 * v * v * np.exp(-x * v**3 - v * v / 2)
                   * np.sin(np.sqrt(3) / 2 * v * v))
    return quad(f, 0, top, limit=400)[0] / np.pi


peak = line_shape(0.0)
direct = quad(lambda t: np.exp(-t**(2 / 3)), 0, np.inf, weight='cos', wvar=0.5)[0] / np.pi
assert abs(line_shape(0.5) - direct) < 1e-4
assert abs(peak - gamma(2.5) / np.pi) < 1e-7
wing = gamma(5 / 3) * np.sin(np.pi / 3) / np.pi
assert abs(line_shape(1e4) * 1e4**(5 / 3) / wing - 1) < 0.01
half_width = brentq(lambda x: line_shape(x) - peak / 2, 0.01, 3)
kappa = 2 * half_width
inside = 2 * quad(line_shape, 0, half_width)[0]
signs = rng.choice([-1.0, 1.0], size=radius.shape)
omega = 0.5 * np.sum(signs / radius**3, axis=1)
inside_mc = np.mean(np.abs(omega) < half_width * decay_rate(1.0, 1.0))
assert abs(inside - inside_mc) < 0.015   # about four standard errors
del radius, azimuth, half_a, signs

# --- Example: dangling bonds at Si(111)/SiO2, field along the normal ---
g_factor = 2.00
density_cm2 = 1e12
frequency, temperature = 9.5e9, 10.0
inhom_mT = 0.15
partner_T1 = 100e-6
exchange_radius = 1.5
cell = 0.543 / np.sqrt(2)                # spacing of sites on Si(111), nm
mu_b = const.physical_constants['Bohr magneton'][0]
gyro = g_factor * mu_b / const.hbar
dip = const.mu_0 * (g_factor * mu_b)**2 / (4 * np.pi * const.hbar) * 1e27
densities = np.array([1e11, 1e12, 1e13])
rates = np.array([decay_rate(d * 1e-14, dip) for d in densities])
widths_mT = kappa * rates / gyro * 1e3
sigma = density_cm2 * 1e-14
rate = decay_rate(sigma, dip)
width_mT = kappa * rate / gyro * 1e3
inhom_std = gyro * inhom_mT * 1e-3 / (2 * np.sqrt(2 * np.log(2)))

# --- Lattice of sites with random occupation: has a shortest distance ---
cut = 60.0
reach = int(1.2 * cut / cell) + 2
i, j = np.meshgrid(np.arange(-reach, reach + 1), np.arange(-reach, reach + 1))
norm2 = (i * i + i * j + j * j).ravel()
norm2 = norm2[(norm2 > 0) & (norm2 <= (cut / cell)**2)]
shell, count = np.unique(norm2, return_counts=True)
shell_a = dip / (cell * np.sqrt(shell))**3
site_area = cell**2 * np.sqrt(3) / 2


def lattice_log_signal(sig, t):
    occupation = sig * site_area
    out = np.empty(len(t))
    for k in range(0, len(t), 250):
        s2 = np.sin(np.outer(t[k:k + 250], shell_a) / 4)**2
        out[k:k + 250] = np.log1p(-2 * occupation * s2) @ count
    return out - sig * np.pi * dip**2 * t**2 / (16 * cut**4)   # sites beyond cut


def lattice_width(sig):
    scale = decay_rate(sig, dip)
    x = np.arange(1, 3001) / 3000
    t = 60 * x**3 / scale
    weighted = np.exp(lattice_log_signal(sig, t)) * x**2
    spec = lambda w: np.sum(weighted * np.cos(w * scale * t))
    return 2 * scale * brentq(lambda w: spec(w) - spec(0.0) / 2, 0.01, 3)


lat_density = np.array([1e12, 3e12, 1e13])
lat_width = np.array([lattice_width(d * 1e-14) for d in lat_density])
lat_slope = np.polyfit(np.log(lat_density), np.log(lat_width), 1)[0]
assert abs(lat_slope - 1.5) < 0.03       # lattice corrections are of order occupation
assert np.all(np.abs(lat_width / (kappa * np.array(
    [decay_rate(d * 1e-14, dip) for d in lat_density])) - 1) < 0.05)
rms = np.array([np.sqrt(d * 1e-14 * site_area * np.sum(count * shell_a**2) / 4)
                for d in (1e12, 1e13)])
t_short = np.array([1e-3 / shell_a.max()])
curvature = -2 * lattice_log_signal(sigma, t_short)[0] / t_short[0]**2
assert abs(np.sqrt(curvature) / rms[0] - 1) < 1e-3
lattice_exponent = -lattice_log_signal(sigma, np.array([1 / rate]))[0]


# --- Echo of a pair of like spins with detuning ---
def pair_echo(a, delta, total):
    r = np.sqrt(delta**2 + a**2 / 4)
    c, s = np.cos(r * total / 4), np.sin(r * total / 4)
    nx, nz = -a / (2 * r), delta / r
    return (np.exp(0.5j * a * total)
            * (c**2 - s**2 * (nx**2 - nz**2) - 2j * c * s * nx)).real


flip = expm(-1j * np.pi * (S[0] + I[0]))
moment = S[0] + I[0]
for a, delta, total in ((1.3, 0.7, 2.9), (-0.8, 2.1, 4.0), (2.0, 0.0, 1.7)):
    ham = (delta / 2 * (S[2] - I[2])
           + a * (S[2] @ I[2] - 0.5 * (S[0] @ I[0] + S[1] @ I[1])))
    half = expm(-1j * ham * total / 2)
    u = half @ flip @ half
    numeric = np.trace(moment @ u @ moment @ u.conj().T).real / 2
    assert abs(numeric - pair_echo(a, delta, total)) < 1e-10
assert abs(pair_echo(1.0, 0.0, 1.7) - np.cos(0.75 * 1.7)) < 1e-12
assert abs(pair_echo(1.0, 1e4, 1.7) - np.cos(0.5 * 1.7)) < 1e-3

# --- Estimates of neglected effects: change of the exponent at time 1/rate ---
# Flip-flops are treated pair by pair, which overstates their effect at this time.
# Relaxation covers partner flips only. For like spins the observed spin relaxes
# too, which outweighs this change and makes the net change positive.
r_grid = np.geomspace(0.3, 500, 4000)
r_weight = 2 * np.pi * r_grid**2 * np.log(r_grid[1] / r_grid[0])
a_grid = dip / r_grid**3


def exponent_with_flipflops(sig):
    total = 1 / decay_rate(sig, dip)
    spread = np.sqrt(2) * inhom_std
    deltas = np.linspace(-5, 5, 800) * spread
    weights = np.exp(-deltas**2 / (2 * spread**2))
    weights /= weights.sum()
    mean = np.zeros_like(a_grid)
    for d, w in zip(deltas, weights):
        mean += w * pair_echo(a_grid, d, total)
    static = sig * np.sum(r_weight * (1 - np.cos(a_grid * total / 2)))
    return static, sig * np.sum(r_weight * (1 - mean))


static_low, flip_low = exponent_with_flipflops(sigma)
static_high, flip_high = exponent_with_flipflops(0.1)
assert abs(static_low - 1) < 0.02 and abs(static_high - 1) < 0.05  # inner cut-off


def telegraph(a, w, t):
    root = np.sqrt(w**2 - a**2 / 4 + 0j)
    return (np.exp(-w * t) * (np.cosh(root * t) + w / root * np.sinh(root * t))).real


for a, w, t in ((1.0, 0.2, 3.0), (0.5, 0.9, 2.0)):
    rates_matrix = np.array([[-w + 0.5j * a, w], [w, -w - 0.5j * a]])
    assert abs((expm(rates_matrix * t) @ [0.5, 0.5]).sum() - telegraph(a, w, t)) < 1e-10
relax_exponent = sigma * np.sum(
    r_weight * (1 - telegraph(a_grid, 1 / (2 * partner_T1), 1 / rate)))
polarisation = np.tanh(const.h * frequency / (2 * const.k * temperature))
close_share = 1 - np.exp(-np.pi * sigma * exchange_radius**2)
meeting_density = density_cm2 * (inhom_mT / width_mT)**(2 / 3)

# --- Output ---
print(f"pair splitting, lab frame / secular: {splitting:.4f} / {secular:.4f} (D/r^3)")
print(f"four spins, product of cosines: {product_cos:.4f}")
print(f"four spins, detuned / resonant: {signal_detuned:.4f} / {signal_resonant:.4f}")
print(f"radial cosine integral: {cos_integral:.5f}")
print(f"sine / cosine integral: {sin_integral / cos_integral:.4f}")
print(f"sampled time exponents, tilt 0 / 90 deg: {mc_exponents[0]:.3f} / {mc_exponents[1]:.3f}")
print(f"largest signal error in sampling: {mc_worst:.4f}")
print(f"angular mean G at 90 deg: {angular_mean(np.pi / 2):.4f}")
print(f"rate at 90 deg / rate at 0 deg: {angular_mean(np.pi / 2)**1.5:.4f}")
print(f"line peak times rate: {peak:.4f}")
print(f"wing coefficient: {wing:.4f}")
print(f"kappa = full width / rate: {kappa:.4f}")
print(f"share within half height, formula / sampled: {inside:.4f} / {inside_mc:.4f}")
print(f"g factor (rough): {g_factor:.2f}")
print(f"D: {dip:.4e} rad/s nm^3")
print(f"D/(2 pi): {dip / (2e6 * np.pi):.2f} MHz nm^3")
print(f"example density: {density_cm2:.1e} cm^-2 = {sigma:.3f} nm^-2")
print(f"sigma^(-1/2): {sigma**-0.5:.2f} nm")
print(f"pi/2 gamma(1/3) sigma: {np.pi / 2 * gamma(1 / 3) * sigma:.5f} nm^-2")
print(f"example rate: {rate:.4e} s^-1")
for d, r, w in zip(densities, rates, widths_mT):
    print(f"density {d:.0e} cm^-2: 1/e time {1e6 / r:.4g} us, full width {w:.4g} mT")
print(f"example full width: {kappa * rate / (2e3 * np.pi):.1f} kHz")
print(f"site spacing: {cell:.4f} nm; site density: {1e14 / site_area:.3e} cm^-2")
print(f"site occupation in example: {sigma * site_area:.5f}")
for d, w in zip(lat_density, lat_width):
    print(f"lattice, {d:.0e} cm^-2: full width {w / gyro * 1e3:.4g} mT")
print(f"lattice width exponent in density: {lat_slope:.4f}")
print(f"lattice rms width, 1e12 / 1e13 cm^-2: {rms[0] / gyro * 1e3:.3f} / {rms[1] / gyro * 1e3:.3f} mT")
print(f"short-time limit 2 a^3/D: {2 * cell**3 / dip * 1e9:.3f} ns")
print(f"lattice exponent at 1/rate (continuum 1): {lattice_exponent:.4f}")
print(f"inhomogeneous full width (rough): {inhom_mT:.2f} mT")
print(f"inhomogeneous 1/e time of free decay: {np.sqrt(2) / inhom_std * 1e6:.3f} us")
print(f"density where both widths meet: {meeting_density:.2e} cm^-2")
print(f"flip-flop change of exponent, pair estimate, 1e12 cm^-2: {100 * (flip_low / static_low - 1):.1f} %")
print(f"flip-flop change of exponent, pair estimate with inner cut-off, 1e13 cm^-2: {100 * (flip_high / static_high - 1):.1f} %")
print(f"same, pairs at exact resonance, no cut-off: {100 * (1.5**(2 / 3) - 1):.1f} %")
print(f"frequency: {frequency / 1e9:.1f} GHz; temperature: {temperature:.0f} K")
print(f"resonance field: {2 * np.pi * frequency / gyro * 1e3:.1f} mT")
print(f"partner polarisation: {polarisation:.4f}")
print(f"its phase at 1/rate, if the first pulse leaves partners along the field: {np.sqrt(3) * polarisation:.4f} rad")
print(f"partner relaxation time (chosen): {partner_T1 * 1e6:.0f} us")
print(f"change of exponent from partner relaxation alone: {100 * (relax_exponent / static_low - 1):.2f} %")
print(f"exchange radius (chosen): {exchange_radius:.1f} nm")
print(f"share with a neighbour inside it: {100 * close_share:.1f} %")
print(f"change of D for g 2.00 to 2.01: {100 * ((2.01 / 2.00)**2 - 1):.1f} %")
print("finished without a failed check")
```

Running it gives:

```
pair splitting, lab frame / secular: -1.3105 / -1.3105 (D/r^3)
four spins, product of cosines: 0.8079
four spins, detuned / resonant: 0.8079 / 0.7679
radial cosine integral: 2.00920
sine / cosine integral: 1.7321
sampled time exponents, tilt 0 / 90 deg: 0.664 / 0.665
largest signal error in sampling: 0.0078
angular mean G at 90 deg: 0.9580
rate at 90 deg / rate at 0 deg: 0.9377
line peak times rate: 0.4231
wing coefficient: 0.2489
kappa = full width / rate: 1.0121
share within half height, formula / sampled: 0.3248 / 0.3212
g factor (rough): 2.00
D: 3.2623e+08 rad/s nm^3
D/(2 pi): 51.92 MHz nm^3
example density: 1.0e+12 cm^-2 = 0.010 nm^-2
sigma^(-1/2): 10.00 nm
pi/2 gamma(1/3) sigma: 0.04208 nm^-2
example rate: 1.4080e+06 s^-1
density 1e+11 cm^-2: 1/e time 22.46 us, full width 0.0002562 mT
density 1e+12 cm^-2: 1/e time 0.7102 us, full width 0.008103 mT
density 1e+13 cm^-2: 1/e time 0.02246 us, full width 0.2562 mT
example full width: 226.8 kHz
site spacing: 0.3840 nm; site density: 7.832e+14 cm^-2
site occupation in example: 0.00128
lattice, 1e+12 cm^-2: full width 0.008107 mT
lattice, 3e+12 cm^-2: full width 0.04218 mT
lattice, 1e+13 cm^-2: full width 0.2567 mT
lattice width exponent in density: 1.5006
lattice rms width, 1e12 / 1e13 cm^-2: 1.478 / 4.674 mT
short-time limit 2 a^3/D: 0.347 ns
lattice exponent at 1/rate (continuum 1): 0.9916
inhomogeneous full width (rough): 0.15 mT
inhomogeneous 1/e time of free decay: 0.126 us
density where both widths meet: 7.00e+12 cm^-2
flip-flop change of exponent, pair estimate, 1e12 cm^-2: 6.6 %
flip-flop change of exponent, pair estimate with inner cut-off, 1e13 cm^-2: 31.7 %
same, pairs at exact resonance, no cut-off: 31.0 %
frequency: 9.5 GHz; temperature: 10 K
resonance field: 339.4 mT
partner polarisation: 0.0228
its phase at 1/rate, if the first pulse leaves partners along the field: 0.0395 rad
partner relaxation time (chosen): 100 us
change of exponent from partner relaxation alone: -0.14 %
exchange radius (chosen): 1.5 nm
share with a neighbour inside it: 6.8 %
change of D for g 2.00 to 2.01: 1.0 %
finished without a failed check
```
